# Positive C44 does not guarantee shear stability under hydrostatic pressure

**The argument under review.** The authors compress a cubic crystal, take each compressed state as a new reference, and compute the second derivative of its energy with respect to a Lagrangian shear strain. The resulting \(C_{44}\) is positive at every pressure and grows on compression. They conclude that the crystal resists this shear at every pressure studied, and increasingly so.

The calculation of \(C_{44}\) may be accepted as it stands. My objection is to the inference. A compressed crystal is not at a minimum of its energy: it would lower that energy by expanding. Does a positive second derivative then still show that the crystal is stable?

**Definitions.** Let the reference state have volume \(V\) and hydrostatic pressure \(P\), positive in compression. A homogeneous deformation has gradient \(F\) and Lagrangian strain

\[
\eta=\tfrac12(F^{T}F-1),\qquad \eta_4=2\eta_{23}.
\]

I treat a static lattice, with internal ion positions relaxed or fixed by symmetry. To second order,

\[
\frac{E(\eta)-E(0)}{V}=-P\,\mathrm{tr}\,\eta+\tfrac12 C_{ijkl}\,\eta_{ij}\eta_{kl}.
\]

The linear term follows from \(dE=-P\,dV\), because the first-order volume change is \(V\,\mathrm{tr}\,\eta\). If only \(\eta_{23}=\eta_{32}=\eta_4/2\) is present, four equal terms of the quadratic sum survive, giving \(\tfrac12\cdot4C_{2323}(\eta_4/2)^2=\tfrac12C_{44}\eta_4^2\). This is the authors' coefficient, \(C_{44}=V^{-1}\partial^2E/\partial\eta_4^2\).

**The missing work.** At constant pressure the surroundings do work when the volume changes, so stability is decided by \(H=E+PV(F)\), where \(V(F)=V\det F\). Since \(\det(F^TF)=(\det F)^2\), the authors' shear gives

\[
\frac{V(F)}{V}=\sqrt{\det\begin{pmatrix}1&0&0\\0&1&\eta_4\\0&\eta_4&1\end{pmatrix}}
=\sqrt{1-\eta_4^2}\simeq1-\tfrac12\eta_4^2 .
\]

The diagonal entries of \(F^TF\) are squared edge lengths. This shear therefore keeps the edges of a cube fixed and tilts them towards each other, which reduces the enclosed volume. Pressure favours that reduction. As \(\mathrm{tr}\,\eta=0\), adding the two contributions gives

\[
\frac{\Delta H}{V}=\tfrac12C_{44}\eta_4^2-\tfrac12P\eta_4^2
=\tfrac12(C_{44}-P)\eta_4^2 .
\]

The condition for stability against this shear is thus

\[
C_{44}-P>0 .
\]

At equality the quadratic term vanishes and higher orders decide; cubic symmetry allows a term \(\eta_4\eta_5\eta_6\), and where it is nonzero a combined shear of one sign already lowers \(H\). Under hydrostatic tension, \(P<0\), the inequality works the other way: a positive \(C_{44}\) is then sufficient for this shear, but not necessary.

**Why different calculations give different "shear constants".** Consider two other deformations with the same first-order shear \(\gamma\).

For the symmetric gradient with \(F_{23}=F_{32}=\gamma/2\) and unit diagonal, squaring \(F\) gives \(\eta_4=\gamma\) and \(\eta_{22}=\eta_{33}=\gamma^2/8\). Hence \(\mathrm{tr}\,\eta=\gamma^2/4\) and

\[
\frac{\Delta E}{V}=\tfrac12C_{44}\gamma^2-\tfrac14P\gamma^2
=\tfrac12\left(C_{44}-\tfrac12P\right)\gamma^2 .
\]

Here \(\det F=1-\gamma^2/4\), so the pressure work adds another \(-P\gamma^2/4\), and \(\Delta H/V=\tfrac12(C_{44}-P)\gamma^2\).

For simple shear, \(F_{23}=\gamma\) is the one off-diagonal element. The edge along axis 3 acquires squared length \(1+\gamma^2\), so \(\eta_4=\gamma\), \(\eta_{33}=\gamma^2/2\), and

\[
\frac{\Delta E}{V}=\tfrac12C_{44}\gamma^2-\tfrac12P\gamma^2
=\tfrac12(C_{44}-P)\gamma^2 .
\]

Now \(\det F=1\), so \(\Delta H=\Delta E\).

The energy curvature depends on the path because \(E\) has a linear term, through which second-order strains enter at second order. In \(H\) the linear terms cancel, so those additions matter only beyond second order.

This also limits the correction. A stiffness obtained from a volume-conserving shear already equals \(C_{44}-P\). So does the slope of shear stress against \(\gamma\) in simple shear, since \(V^{-1}dE/d\gamma=(C_{44}-P)\gamma\). Subtracting \(P\) from either would count it twice.

The reference state matters as well. Let \(s\) be the ratio of compressed to uncompressed length. Strain measured from the uncompressed crystal is

\[
\eta'=\tfrac12(s^2F^TF-1)=s^2\eta+\tfrac12(s^2-1).
\]

Thus \(\eta'_4=s^2\eta_4\), while the uncompressed volume is \(V/s^3\). The new coefficient is \((s^3/V)(VC_{44}/s^4)=C_{44}/s\), and the same stability condition reads \(C_{44}/s>P/s\).

**Could rigid walls rescue the conclusion?** No, not for a crystal large enough to hold long waves. Let a transverse displacement \(u_2(x_3,t)\) vary slowly. Locally it is a simple shear with \(\gamma=\partial u_2/\partial x_3\), and it changes no volume. With mass density \(\varrho\), the Lagrangian density is

\[
\mathcal L=\tfrac12\varrho\left(\frac{\partial u_2}{\partial t}\right)^2
-\tfrac12(C_{44}-P)\left(\frac{\partial u_2}{\partial x_3}\right)^2 ,
\]

and its equation of motion is

\[
\varrho\frac{\partial^2u_2}{\partial t^2}=(C_{44}-P)\frac{\partial^2u_2}{\partial x_3^2}.
\]

For wave number \(q\), \(\varrho\omega^2=(C_{44}-P)q^2\). If \(P>C_{44}\), \(\omega\) is imaginary and a small disturbance grows. This plane wave does not vanish on the walls. Multiplying it by an envelope that does, varying over the box size \(L\), adds an energy of order a stiffness times \(1/L^2\), to be set against \((C_{44}-P)q^2\). The negative term wins once \(qL\) is large enough while the wavelength still spans many lattice spacings. The closer \(P\) is to \(C_{44}\), the larger the crystal must be.

**The other homogeneous conditions.** Passing the shear condition is necessary, not sufficient. For \(\eta=\mathrm{diag}(\delta,-\delta,0)\), the quadratic energy is \((C_{11}-C_{12})\delta^2\) and the volume ratio is \(\sqrt{1-4\delta^2}\simeq1-2\delta^2\). Therefore

\[
\Delta H/V=(C_{11}-C_{12}-2P)\delta^2 .
\]

For \(\eta=\delta\,1\), the volume ratio is \((1+2\delta)^{3/2}\simeq1+3\delta+\tfrac32\delta^2\). The terms \(\mp3P\delta\) cancel, leaving

\[
\Delta H/V=\tfrac32(C_{11}+2C_{12}+P)\delta^2 .
\]

Comparison with \(\tfrac12K(3\delta)^2\) gives the bulk modulus \(K=(C_{11}+2C_{12}+P)/3\). Both brackets must be positive too. Short-wavelength modes and competing phases need separate examination.

**A counterexample.** Take rocksalt ions of charge \(\pm1\) with nearest spacing \(r\), Coulomb forces, and Born–Mayer repulsion \(Ae^{-r/\rho}\) between nearest neighbours. With \(k=e^2/4\pi\varepsilon_0\) and Madelung constant \(M=1.747565\), the energy and volume per ion pair are

\[
E=-\frac{Mk}{r}+6Ae^{-r/\rho},\qquad V=2r^3 .
\]

Nearest-neighbour bonds lie along the cube axes, so \(\eta_4\) leaves their lengths unchanged. The repulsion contributes nothing to \(C_{44}\). Coulomb energy scales as \(1/r\) and volume as \(r^3\), whence

\[
C_{44}=\kappa k/r^4,\qquad \kappa=0.34775,
\]

where \(\kappa\) comes from lattice sums over deformed cells. Each ion is an inversion centre, so homogeneous strain induces no relative sublattice displacement. This \(C_{44}\) is positive and rises at every compression.

The pressure does contain the repulsion:

\[
P=-\frac{dE/dr}{dV/dr}
=\frac{1}{6r^2}\left(\frac{6A}{\rho}e^{-r/\rho}-\frac{Mk}{r^2}\right).
\]

Let \(r_0\) be the zero-pressure spacing and \(s=r/r_0\). Setting \(P(r_0)=0\) gives \(6A/\rho=(Mk/r_0^2)e^{r_0/\rho}\), so

\[
P=\frac{Mk}{6r_0^4}\left[s^{-2}e^{(r_0/\rho)(1-s)}-s^{-4}\right].
\]

Equating this to \(C_{44}=\kappa k/(r_0^4s^4)\) and multiplying by \(6r_0^4s^4/(Mk)\) gives

\[
s^2e^{(r_0/\rho)(1-s)}=1+\frac{6\kappa}{M}=2.194 .
\]

I choose \(r_0=0.315\) nm and \(\rho=0.032\) nm, so \(r_0/\rho=9.84\). At \(s=0.8984\) the left side is \(0.807\times2.718=2.19\), as required. The spacing is then 0.283 nm, the volume ratio is 0.725, and \(P=C_{44}=12.5\) GPa.

| \(r/r_0\) | \(P\) (GPa) | \(C_{44}\) (GPa) | \(C_{44}-P\) (GPa) |
|---|---|---|---|
| 1.00 | 0.00 | 8.15 | 8.15 |
| 0.93 | 6.59 | 10.89 | 4.30 |
| 0.88 | 17.34 | 13.59 | −3.75 |

The authors' criterion would report a stiffening crystal down this table, while its actual shear resistance falls and changes sign. In the limit of very steep repulsion, \(r_0/\rho\to\infty\), the critical \(s\) tends to 1 and the critical pressure tends to the zero-pressure \(C_{44}\), here 8.15 GPa. Even then, \(C_{44}\) itself never vanishes.

At \(r/r_0=0.93\), direct lattice energies give curvatures of 10.893, 7.596 and 4.299 GPa for the Lagrangian, symmetric and simple shears. The successive differences are \(P/2=3.297\) GPa. All three enthalpy curvatures are 4.299 GPa. Frozen transverse waves of 10 and 20 atomic layers, extrapolated to long wavelength, give 4.300 GPa there and −3.747 GPa at \(r/r_0=0.88\), confirming the change of sign for long waves from static energies of the displaced lattice.

The instability is also visible at finite strain. At \(r/r_0=0.88\), a simple shear \(\gamma=0.05\) changes the enthalpy by −1.21 meV per ion pair. The quadratic estimate \((C_{44}-P)r^3\gamma^2\) is −1.25 meV; terms beyond second order account for the difference. At the critical pressure, \(C_{11}-C_{12}-2P=132\) GPa and \(K=69\) GPa, so neither of the other conditions has failed.

**What the number 12.5 GPa does and does not mean.** The parameters lie in the rough regime of potassium chloride, whose measured \(C_{44}\) is roughly 6 GPa at ambient pressure. Adding the same repulsion law between all ion pairs, with \(A\) refitted to keep \(r_0\), moves the critical pressure to about 25 GPa. The value is therefore sensitive to the potential, although the criterion is not. In the nearest-neighbour model the caesium-chloride structure already has lower enthalpy above 3.2 GPa; the real salt makes this change at roughly 2 GPa. The closeness of these numbers should not be read as accuracy: with the all-pair repulsion the crossing moves to about 7 GPa, still well below the 25 GPa shear limit of that model. The shear limit thus bounds the metastability of the rocksalt phase and does not predict its equilibrium transition. Classical vibrations at 300 K carry an energy density \(6k_BT/V=0.55\) GPa at the critical volume. This gives only the scale: with potassium chloride masses the highest modes of the compressed model have \(\hbar\omega/k_B\) near 500 K, so the quantum thermal part is smaller, roughly 0.3 GPa. The resulting thermal pressure and the thermal change of \(C_{44}\) also depend on how the vibration frequencies vary with strain, and are not calculated here. Many-body forces are omitted.

**Relevance to hafnia capacitors.** For a rough oxide stiffness \(C_{44}=80\) GPa, taken here as the Lagrangian coefficient of the compressed state (a measured or stress–strain value would need no correction), and a hydrostatic pressure of 5 GPa, which is high for a film stress, \(C_{44}-P=75\) GPa. Ignoring \(P\) overestimates the shear stiffness by 5 GPa, or 6.25% of \(C_{44}\), and the shear-wave speed by 3.3% of its correct value. This is a calibration error, not an instability.

A real film breaks the hydrostatic assumption, because its stress is mainly biaxial. Repeating the simple-shear expansion with a diagonal stress \(\sigma\), positive in tension, replaces \(-P\) by \(\sigma_{bb}\), where \(b\) is the direction of wave travel. With the stiffness held at 80 GPa, an in-plane compression of 5 GPa again gives 75 GPa for travel in the plane, but leaves 80 GPa for travel along the stress-free normal. In-plane tension reverses the sign of the correction. The usual ferroelectric phase of hafnia is moreover orthorhombic, so it needs its own stiffness tensor and relaxed ion positions; the cubic criterion should not be used to certify such a film.

**Required revision.** The authors should state their strain measure and reference state, report \(C_{44}-P\) beside \(C_{44}\), and examine the other two homogeneous conditions. Their stability claim can stand only at pressures where all three are satisfied, and then only for homogeneous strain. The numerical output below gives the main values for the counterexample.

## Calculated quantities

```
zero-pressure spacing r0 = 0.315 nm
repulsion length rho = 0.032 nm
repulsion amplitude A = 2548.3 eV
e^2/(4 pi eps0) = 1.43996 eV nm
1 eV/nm^3 = 0.16022 GPa
Madelung constant, Ewald = 1.747565
Madelung constant, direct sum = 1.747567
kappa in C44 = kappa e^2/(4 pi eps0 r^4): 0.34775
r/r0, P, C44, C44-P (last three in GPa):
  1.00   0.000   8.149   8.149
  0.97   2.036   9.204   7.168
  0.95   3.992  10.004   6.013
  0.93   6.594  10.893   4.299
  0.91  10.036  11.883   1.847
  0.88  17.337  13.588  -3.749
curvatures at r/r0 = 0.93, energy then enthalpy (GPa):
  Lagrangian shear: 10.893  4.299
  symmetric F: 7.596  4.299
  simple shear: 4.299  4.299
C44 from uncompressed reference, r/r0=0.93: 11.713 GPa
C11, C12 at r/r0=0.93: 110.45, 10.893 GPa
bulk modulus at r/r0=0.93: 46.28 GPa
wave stiffness at r/r0=0.93: 4.300 GPa
wave stiffness at r/r0=0.88: -3.747 GPa
critical spacing = 0.28300 nm, r/r0 = 0.8984
critical volume ratio V/V0 = 0.7252
critical pressure = 12.507 GPa
C44 at critical pressure = 12.507 GPa
C11-C12-2P there = 132.3 GPa
bulk modulus there = 69.1 GPa
finite simple shear gamma = 0.05 at r/r0 = 0.88
  enthalpy change per ion pair = -1.2057 meV
  quadratic estimate = -1.2460 meV
all-pair repulsion: critical r/r0 = 0.8609
all-pair repulsion: critical pressure = 25.19 GPa
Madelung constant, CsCl structure = 1.762675
enthalpy crossing to CsCl structure = 3.18 GPa
thermal energy density at 300 K = 0.55 GPa
rough oxide case: P = 5 GPa, C44 = 80 GPa
  C44-P = 75 GPa, P/C44 = 6.25 %
  shear speed overestimate if P is ignored = 3.28 %
```
